# Threshold-voltage shift from electrons trapped at a two-dimensional channel interface

## Question

I am stuck on an exercise about a transistor with a two-dimensional semiconductor channel:

> Electrons with a density of $10^{12}\ \mathrm{cm^{-2}}$ are trapped at the channel interface. The gate capacitance is $1\ \mathrm{\mu F/cm^2}$. Calculate the threshold-voltage shift.

I suspect that I should divide a charge by a capacitance, but I can't justify it. The trapped electrons are not on a capacitor plate that I charge myself, so why does this ratio give a change of *threshold*? I am also unsure about the sign. Finally, I have read that a two-dimensional channel has a "quantum capacitance" in series with the insulator. Does it belong in the calculation? And does the channel simply lose $10^{12}$ mobile electrons per square centimetre?

## Answer

Your ratio is right, provided that the capacitance is that of the gate insulator alone. The justification comes from comparing the device with and without traps at the same mobile electron density, because that is what "at threshold" means.

### What is being assumed

I take an n-channel transistor, in which mobile electrons carry the current. Let $q>0$ be the elementary charge, so that an electron has charge $-q$. The other symbols are:

- $V_G$, the gate voltage relative to the source;
- $\phi$, the electrostatic potential of the channel plane;
- $n$, the number of mobile electrons per area;
- $N_t$, the number of trapped electrons per area;
- $C=\varepsilon/t$, the capacitance per area of an insulator with permittivity $\varepsilon$ and thickness $t$.

The threshold voltage $V_T$ is the gate voltage at which $n$ reaches a chosen small value $n_\mathrm{th}$. The drain bias is small, so one Fermi level describes the whole channel. The trapped electrons lie in the channel plane, do not conduct, and keep their number fixed while the gate voltage is swept. Their charge is treated as a uniform sheet. For now, the electric field on the far side of the channel is zero.

### The charge balance

There is no charge inside the insulator, so the field there is uniform. Counted positive from gate to channel, it is

$$F=\frac{V_G-\phi}{t}.$$

A constant work-function difference between gate and channel would add a constant to the numerator. It is the same with and without traps, and I absorb it in the zero of $\phi$.

Now apply Gauss's law to a thin flat box around the channel plane. The outward direction on the gate side is opposite to $F$, so that face contributes $-\varepsilon F$ per area. The far face contributes nothing. The enclosed charge per area is $-qn-qN_t$. Hence

$$-\varepsilon F=-q(n+N_t).$$

Changing both signs and inserting $F$ and $C=\varepsilon/t$ gives

$$C\,(V_G-\phi)=q\,(n+N_t). \tag{1}$$

The left side is the positive charge per area on the gate. It has to balance all the electrons, whether they move or not. This is why trapped electrons matter although you did not put them there by charging a plate: they use up gate charge that would otherwise attract mobile electrons.

### Why equal density means equal potential

Equation (1) contains $\phi$, which we do not know yet. We need to show that it is the same at both thresholds.

For a parabolic band with effective mass $m$ and total spin and valley degeneracy $g$, the states with wave number below $k$ number $gk^2/(4\pi)$ per area. With $k^2=2mE/\hbar^2$, where $E$ is measured from the band edge, this number is $gmE/(2\pi\hbar^2)$. The density of states is its derivative with respect to $E$, a constant:

$$D=\frac{gm}{2\pi\hbar^2}.$$

Measure energies from the Fermi level. The band edge lies at $E_0-q\phi$, because a positive potential lowers the energy of an electron. Filling the states with the Fermi-Dirac distribution, with $u=E/kT$ and $k$ now the Boltzmann constant, gives

$$n=D\,kT\int_{(E_0-q\phi)/kT}^{\infty}\frac{du}{1+e^{u}}.$$

An antiderivative of $1/(1+e^u)$ is $-\ln(1+e^{-u})$, which vanishes at the upper limit. Therefore

$$n=D\,kT\,\ln\!\left[1+\exp\!\left(\frac{q\phi-E_0}{kT}\right)\right]. \tag{2}$$

The right side rises steadily with $\phi$, so each value of $n$ belongs to one value of $\phi$. In particular $n=n_\mathrm{th}$ fixes a potential $\phi_\mathrm{th}$, with or without traps. This uses the assumption that the traps leave the band itself unchanged.

### The shift

Write (1) at threshold, first without traps and then with them, and solve each for the gate voltage:

$$V_T^{(0)}=\phi_\mathrm{th}+\frac{q\,n_\mathrm{th}}{C},\qquad
V_T^{(1)}=\phi_\mathrm{th}+\frac{q\,n_\mathrm{th}}{C}+\frac{q\,N_t}{C}.$$

Subtracting the first from the second removes $\phi_\mathrm{th}$ and $n_\mathrm{th}$:

$$\boxed{\Delta V_T=V_T^{(1)}-V_T^{(0)}=\frac{q\,N_t}{C}} \tag{3}$$

The sign is positive. The gate must carry extra positive charge to balance the trapped electrons before the channel can reach its old mobile density. Trapped positive charge would replace $-qN_t$ by $+qN_t$ in Gauss's law, and the shift would be negative.

### The numbers

The magnitude of the trapped charge per area is

$$qN_t=(1.602\times10^{-19}\ \mathrm{C})(10^{12}\ \mathrm{cm^{-2}})=1.602\times10^{-7}\ \mathrm{C/cm^2}.$$

The capacitance is $10^{-6}\ \mathrm{F/cm^2}$. The square centimetres cancel, and a coulomb per farad is a volt:

$$\Delta V_T=\frac{1.602\times10^{-7}\ \mathrm{C/cm^2}}{10^{-6}\ \mathrm{F/cm^2}}\approx+0.16\ \mathrm{V}=+160\ \mathrm{mV}.$$

### Where the quantum capacitance went

The quantum capacitance describes how much mobile charge the channel gains when its potential rises:

$$C_q=q\,\frac{dn}{d\phi}.$$

Call the exponent in (2) $x=(q\phi-E_0)/kT$. Differentiating (2) gives

$$C_q=q^2D\,\frac{e^x}{1+e^x}=q^2D\left[1-\frac{1}{1+e^x}\right]=q^2D\left[1-e^{-n/(D\,kT)}\right],$$

where the last step uses $1+e^x=e^{n/(D\,kT)}$, which is (2) solved for the bracket.

This quantity matters when $\phi$ changes. The two thresholds are compared at equal $\phi$, so it drops out of (3). It does enter the capacitance that you would measure between gate and channel with the trapped charge frozen. For a small change of gate voltage, (1) gives $q\,dn=C(dV_G-d\phi)$, and the definition of $C_q$ gives $d\phi=q\,dn/C_q$. Inserting the second in the first,

$$q\,dn\left(1+\frac{C}{C_q}\right)=C\,dV_G
\quad\Longrightarrow\quad
C_s\equiv q\,\frac{dn}{dV_G}=\frac{C\,C_q}{C+C_q}. \tag{4}$$

This is the series capacitance, and it is smaller than $C$. If you put it in (3) in place of $C$, the shift comes out too large. If the "gate capacitance" you are given is a measured $C_s$, first recover the insulator value from $1/C=1/C_s-1/C_q$. The exercise gives no data for $C_q$, so I read its capacitance as that of the insulator.

### A numerical example

To see the sizes, take round model parameters: relative permittivity 10, which with the given $C$ means an insulator 8.9 nm thick; $m$ equal to half the free-electron mass; $g=4$; $E_0=0.50$ eV; a temperature of 300 K; and $n_\mathrm{th}=10^{11}\ \mathrm{cm^{-2}}$. The Poisson equation was solved on a grid through the insulator, together with the density (2). The results are in the numerical output below.

The threshold moves from 0.395 V to 0.555 V, a difference of 0.160 V. The mobile electrons themselves account for little of the first value: $qn_\mathrm{th}/C=0.016$ V. The remaining 0.379 V is $\phi_\mathrm{th}$, which is common to both thresholds.

The shift was also read at mobile densities from $10^{10}$ to $5\times10^{12}\ \mathrm{cm^{-2}}$, and for effective masses of 0.1 and 2 free-electron masses. A change of mass changes $D$ and with it $C_q$. In every case the test confirmed (3) to within $10^{-7}$ V. The whole curve of $n$ against $V_G$ is moved sideways without a change of shape, as (1) and (2) require: nothing in the derivation of (3) needed $n_\mathrm{th}$ to be small.

### How many mobile electrons are lost?

This is a different question, because now the gate voltage is held fixed and the density changes. Let the density fall from $n_0$ to $n_1$ and the potential from $\phi_0$ to $\phi_1$. Equation (1) reads

$$C(V_G-\phi_0)=q\,n_0,\qquad C(V_G-\phi_1)=q\,(n_1+N_t).$$

Subtract the first from the second and call the loss $L=n_0-n_1$:

$$C(\phi_0-\phi_1)=q\,(N_t-L).$$

If $C_q$ varies moderately between the two states, $qL\approx C_q(\phi_0-\phi_1)$, with $C_q$ taken at the mean density. Eliminating the potential difference gives $CL/C_q\approx N_t-L$, and so

$$L\approx N_t\,\frac{C_q}{C+C_q}. \tag{5}$$

The loss is smaller than $N_t$ because the channel potential falls, which lets the gate hold more charge at the same voltage.

In the example, set the gate 0.50 V above the original threshold. The density falls from $2.67\times10^{12}$ to $1.75\times10^{12}\ \mathrm{cm^{-2}}$, a loss of $0.924\times10^{12}\ \mathrm{cm^{-2}}$. At the mean density $C_q=12.4\ \mathrm{\mu F/cm^2}$, and (5) gives

$$L\approx10^{12}\ \mathrm{cm^{-2}}\times\frac{12.38}{1+12.38}=0.925\times10^{12}\ \mathrm{cm^{-2}}.$$

So "the channel loses $10^{12}$ electrons per square centimetre" is a fair estimate here, about 8% above the computed loss. At the same mean density $C_s=0.925\ \mathrm{\mu F/cm^2}$. Using it in (3) would give a shift of 0.173 V, about 8% above the correct value.

Far below the original threshold the estimate fails completely: the channel cannot lose $10^{12}$ electrons per square centimetre when it holds far fewer. There the mobile charge is negligible in (1), so $\phi$ falls by nearly the full $qN_t/C$. In the same regime (2) reduces to $n\approx D\,kT\,e^{(q\phi-E_0)/kT}$, and the density is multiplied by about $\exp[-q^2N_t/(C\,kT)]$. The number lost is small, but nearly all the mobile electrons are gone.

### When the simple answer changes

**The traps lie inside the insulator.** Put the trapped sheet at a distance $x$ from the gate. The field between the sheet and the channel balances the mobile electrons alone, $\varepsilon F_2=qn$. The field between the gate and the sheet balances both, $\varepsilon F_1=q(n+N_t)$. The voltage across the insulator is

$$V_G-\phi=F_1x+F_2(t-x)=\frac{q\,n\,t}{\varepsilon}+\frac{q\,N_t\,x}{\varepsilon}.$$

At fixed $n$, and hence fixed $\phi$, the traps add the last term. With $1/\varepsilon=1/(Ct)$,

$$\Delta V_T=\frac{q\,N_t}{C}\,\frac{x}{t}.$$

At the channel, $x=t$ and we recover (3). At the gate, $x=0$ and the shift vanishes, because the gate balances the charge on the spot. Halfway through, the grid solution gives 0.080 V, half the full shift.

**The traps fill during the sweep.** Then $N_t$ in (3) must be replaced by the number occupied at the density where you read the shift. As an example, place all $10^{12}\ \mathrm{cm^{-2}}$ trap states 0.05 eV below the band edge and fill them by the Fermi-Dirac distribution, without an extra degeneracy factor. The shift is 0.001 V when read at $n=10^{10}\ \mathrm{cm^{-2}}$, but 0.064 V at $10^{12}\ \mathrm{cm^{-2}}$. By (3), the second value means that $0.064/0.160$, or 40%, of the traps are occupied there. The curve is stretched, and a single threshold shift no longer describes it. The exercise says that the electrons *are* trapped, so the fixed number is the natural reading.

**There is a second gate.** Suppose a back gate at fixed voltage $V_B$ couples to the channel plane through a capacitance $C_B$. The balance becomes

$$C(V_G-\phi)+C_B(V_B-\phi)=q(n+N_t).$$

At equal $n$ and $\phi$ the new term is the same with and without traps, so (3) still holds for the shift measured on the first gate.

**The threshold is defined by a current.** If the trapped charges also scatter the mobile electrons and lower their mobility, a higher $n$ is needed for the same current. By (1) and (2), that takes additional gate voltage, and the measured shift exceeds (3).

**The charge is not a smooth sheet.** A density of $10^{12}\ \mathrm{cm^{-2}}$ means one electron per square of side 10 nm. That is comparable with the insulator thickness in the example, so the potential can vary from place to place along the channel. Since $n$ is not a linear function of $\phi$, the average density is then not fixed by the average potential alone, and the step from (2) to (3) becomes approximate. The 0.16 V is the result of the uniform-sheet model, which is what the data of the exercise allow.

## Values computed for the example and the checks

```
INPUTS
trapped electrons: 1.000e+12 cm^-2
insulator capacitance: 1.000e-06 F/cm^2
elementary charge: 1.602177e-19 C
ANSWER
trapped charge, magnitude: 1.6022e-07 C/cm^2
threshold shift q*N_t/C: +0.1602 V
same shift: +160.2 mV
MODEL FOR THE NUMERICAL CHECK
relative permittivity: 10.0
insulator thickness: 8.854 nm
effective mass: 0.50 electron masses
total degeneracy: 4
band edge at zero potential: 0.50 eV
temperature: 300 K
threshold density: 1.0e+11 cm^-2
GRID SOLUTION
threshold without traps: 0.3951 V
threshold with traps: 0.5553 V
shift read at density 1e+10 cm^-2: 0.1602 V
shift read at density 1e+11 cm^-2: 0.1602 V
shift read at density 1e+12 cm^-2: 0.1602 V
shift read at density 5e+12 cm^-2: 0.1602 V
shift at 1e12 cm^-2, mass 0.1: 0.1602 V
shift at 1e12 cm^-2, mass 2.0: 0.1602 V
shift, sheet halfway to gate: 0.0801 V
FIXED GATE VOLTAGE
gate above original threshold: 0.50 V
density without traps: 2.671e+12 cm^-2
density with traps: 1.747e+12 cm^-2
mobile electrons lost: 9.243e+11 cm^-2
loss from formula: 9.253e+11 cm^-2
mean density: 2.209e+12 cm^-2
quantum capacitance: 12.38 uF/cm^2
series capacitance: 0.9253 uF/cm^2
wrong shift from series value: 0.1732 V
TRAPS THAT FILL DURING THE SWEEP
trap level below band edge: 0.05 eV
shift read at 1e10 cm^-2: 0.0010 V
shift read at 1e12 cm^-2: 0.0643 V
```
